# Two electrons in three degenerate orbitals with the Kanamori interaction: test program

```python
"""
Result under test: two electrons in three degenerate orbitals with the
rotationally invariant Kanamori interaction have the levels
    U - 3J (9 states), U - J (5 states), U + 2J (1 state).
U  : repulsion of two electrons in the same orbital
Up : repulsion of opposite spins in different orbitals, Up = U - 2J
J  : Hund exchange, also the strength of spin flip and pair hopping
S, L : total spin and total orbital (rotation among the orbitals) numbers
The Hamiltonian is built from fermion operators on the full Fock space and
compared with energies and eigenstates derived by hand.
"""
from collections import Counter
from functools import reduce
from itertools import combinations, permutations
import numpy as np
import sympy as sp
from scipy.linalg import expm

ORBITALS = range(3)
UP, DOWN = 0, 1
N_MODES = 6

# Fermion operators with the sign string of the modes to the left
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
sign = np.diag([1.0, -1.0])
unit = np.eye(2)


def annihilator(mode):
    factors = [sign] * mode + [lower] + [unit] * (N_MODES - mode - 1)
    return reduce(np.kron, factors)


d = {(m, s): annihilator(2 * m + s) for m in ORBITALS for s in (UP, DOWN)}
dd = {key: op.T for key, op in d.items()}
n = {key: dd[key] @ d[key] for key in d}
for p in d:
    for q in d:
        anti = d[p] @ dd[q] + dd[q] @ d[p]
        assert np.allclose(anti, np.eye(64) * (p == q))
        assert np.allclose(d[p] @ d[q] + d[q] @ d[p], 0)

two = [i for i in range(64) if bin(i).count("1") == 2]
sector = np.ix_(two, two)
assert len(two) == 15


def hamiltonian(U, Up, J, exchange_terms=True):
    """Kanamori interaction restricted to two electrons."""
    H = np.zeros((64, 64))
    for m in ORBITALS:
        H += U * n[m, UP] @ n[m, DOWN]
    for m, k in permutations(ORBITALS, 2):
        H += Up * n[m, UP] @ n[k, DOWN]
        if exchange_terms:
            H -= J * dd[m, UP] @ d[m, DOWN] @ dd[k, DOWN] @ d[k, UP]
            H += J * dd[m, UP] @ dd[m, DOWN] @ d[k, DOWN] @ d[k, UP]
    for m, k in combinations(ORBITALS, 2):
        for s in (UP, DOWN):
            H += (Up - J) * n[m, s] @ n[k, s]
    return H[sector]


def levels(H):
    """Sorted list of (energy, degeneracy)."""
    energies = np.round(np.linalg.eigvalsh(H), 8)
    return sorted(Counter(energies.tolist()).items())


def same_levels(found, expected):
    expected = sorted(expected)
    return len(found) == len(expected) and all(
        abs(f[0] - e[0]) < 1e-7 and f[1] == e[1]
        for f, e in zip(found, expected))


def commutator_size(A, B):
    return np.abs(A @ B - B @ A).max()


# Total spin and total orbital operators
S_plus = sum(dd[m, UP] @ d[m, DOWN] for m in ORBITALS)
S_z = sum(n[m, UP] - n[m, DOWN] for m in ORBITALS) / 2
S2 = (S_plus.T @ S_plus + S_z @ S_z + S_z)[sector]
S_raise = S_plus[sector]
L = []
for axis in ORBITALS:
    op = np.zeros((64, 64), complex)
    for m, k in permutations(ORBITALS, 2):
        eps = int(sp.LeviCivita(axis, m, k))
        for s in (UP, DOWN):
            op += -1j * eps * dd[m, s] @ d[k, s]
    L.append(op[sector])
L2 = sum(op @ op for op in L)

# Worked example
U, J = 4.0, 0.6
Up = U - 2 * J
H = hamiltonian(U, Up, J)
found = levels(H)
assert same_levels(found, [(U - 3*J, 9), (U - J, 5), (U + 2*J, 1)])
assert np.isclose(np.trace(H), 15 * U - 30 * J)

# All U and J at once: H = U + J K with an integer matrix K
assert np.allclose(hamiltonian(1, 1, 0), np.eye(15))
K = hamiltonian(0, -2, 1)
assert np.allclose(K, np.round(K))
K_exact = sp.Matrix(15, 15, [int(round(x)) for x in K.ravel()])
K_levels = {int(e): int(g) for e, g in K_exact.eigenvals().items()}
assert K_levels == {-3: 9, -1: 5, 2: 1}

# Hand-built eigenstates, tested with Up NOT tied to U - 2J
vacuum = np.zeros(64)
vacuum[0] = 1.0


def pair(m, s, k, t):
    return (dd[m, s] @ dd[k, t] @ vacuum)[two]


double = [pair(m, UP, m, DOWN) for m in ORBITALS]
shift = 0.1
Up_off = Up + shift
H_off = hamiltonian(U, Up_off, J)
states = []
for m, k in combinations(ORBITALS, 2):
    a, b = pair(m, UP, k, DOWN), pair(k, UP, m, DOWN)
    states += [(pair(m, s, k, s), Up_off - J, 2) for s in (UP, DOWN)]
    states.append(((a - b) / np.sqrt(2), Up_off - J, 2))
    states.append(((a + b) / np.sqrt(2), Up_off + J, 0))
states.append(((double[0] - double[1]) / np.sqrt(2), U - J, 0))
states.append(((double[0] + double[1] - 2 * double[2]) / np.sqrt(6),
               U - J, 0))
states.append((sum(double) / np.sqrt(3), U + 2 * J, 0))
V = np.array([v for v, _, _ in states])
assert np.allclose(V @ V.T, np.eye(15))
for v, energy, spin_square in states:
    assert np.allclose(H_off @ v, energy * v)
    assert np.allclose(S2 @ v, spin_square * v)
found_off = levels(H_off)
assert same_levels(found_off, [(Up_off - J, 9), (Up_off + J, 3),
                               (U - J, 2), (U + 2 * J, 1)])

# Rotational invariance holds at Up = U - 2J and fails away from it
violation = max(commutator_size(H, op) for op in L)
violation_off = max(commutator_size(H_off, op) for op in L)
assert violation < 1e-12 and violation_off > 1e-3
rotation = expm(-1j * np.pi / 4 * L[2])
difference = (double[0] - double[1]) / np.sqrt(2)
singlet = (pair(0, UP, 1, DOWN) + pair(1, UP, 0, DOWN)) / np.sqrt(2)
overlap = abs(singlet @ rotation @ difference)
assert np.isclose(overlap, 1)

# S and L of each level, and the compact two-electron form
energies, vectors = np.linalg.eigh(H)
numbers = []
for energy, degeneracy in found:
    W = vectors[:, np.abs(energies - energy) < 1e-7]
    values = []
    for square in (S2, L2):
        block = W.T @ square @ W
        x = np.trace(block).real / degeneracy
        assert np.allclose(block, x * np.eye(degeneracy))
        values.append(int(round((np.sqrt(1 + 4 * abs(x)) - 1) / 2)))
        assert np.isclose(values[-1] * (values[-1] + 1), x)
    assert (2 * values[0] + 1) * (2 * values[1] + 1) == degeneracy
    numbers.append(values)
assert numbers == [[1, 1], [0, 2], [0, 0]]
compact = (U + 2 * J) * np.eye(15) - 2 * J * S2 - J / 2 * L2
assert np.allclose(H, compact)

# Density-density terms alone: S^2 is still conserved for two electrons,
# but the spin-raising operator no longer commutes with the interaction
H_dens = hamiltonian(U, Up, J, exchange_terms=False)
found_dens = levels(H_dens)
assert same_levels(found_dens, [(U - 3*J, 6), (U - 2*J, 6), (U, 3)])
assert commutator_size(H_dens, S2) < 1e-12
spin_violation = commutator_size(H, S_raise)
spin_violation_dens = commutator_size(H_dens, S_raise)
assert spin_violation < 1e-12 and spin_violation_dens > 1e-3

# Blocks read off from the operator Hamiltonian
D = np.array(double)
pair_block = D @ H @ D.T
A = np.array([pair(0, UP, 1, DOWN), pair(1, UP, 0, DOWN)])
spin_block = A @ H @ A.T
assert np.allclose(pair_block, (U - J) * np.eye(3) + J)
assert np.allclose(spin_block, [[Up, J], [J, Up]])

print(f"U = {U:.2f} eV, J = {J:.2f} eV, U' = U - 2J = {Up:.2f} eV")
print(f"number of two-electron states: {len(two)}")
print("antiparallel block, orbitals 1 and 2 (eV):")
for row in spin_block:
    print("  " + " ".join(f"{x:6.2f}" for x in row))
print("doubly occupied block (eV):")
for row in pair_block:
    print("  " + " ".join(f"{x:6.2f}" for x in row))
print("levels of the full interaction:")
for (energy, g), (spin, orb) in zip(found, numbers):
    print(f"  E = {energy:.2f} eV, degeneracy {g}, S = {spin}, L = {orb}")
print(f"gap lowest to middle level: {found[1][0] - found[0][0]:.2f} eV")
print(f"gap lowest to highest level: {found[2][0] - found[0][0]:.2f} eV")
print(f"trace of H: {np.trace(H):.2f} eV")
print(f"mean energy of the 15 states: {np.trace(H) / 15:.2f} eV")
print("exact eigenvalues of K in H = U + J K, with degeneracies:")
for value in sorted(K_levels):
    print(f"  {value:+d}: {K_levels[value]}")
print("density-density terms only:")
for energy, g in found_dens:
    print(f"  E = {energy:.2f} eV, degeneracy {g}")
print(f"U' raised by {shift:.2f} eV to {Up_off:.2f} eV:")
for energy, g in found_off:
    print(f"  E = {energy:.2f} eV, degeneracy {g}")
print(f"overlap of rotated pair state with singlet: {overlap:.6f}")
print(f"largest element of [H, L], U' = U - 2J: {violation:.1e} eV")
print(f"largest element of [H, L], U' raised: {violation_off:.3f} eV")
print(f"largest element of [H, S+], full: {spin_violation:.1e} eV")
print("largest element of [H, S+], density-density: "
      f"{spin_violation_dens:.3f} eV")
print("all tests passed")
```

Printed output:

```
U = 4.00 eV, J = 0.60 eV, U' = U - 2J = 2.80 eV
number of two-electron states: 15
antiparallel block, orbitals 1 and 2 (eV):
    2.80   0.60
    0.60   2.80
doubly occupied block (eV):
    4.00   0.60   0.60
    0.60   4.00   0.60
    0.60   0.60   4.00
levels of the full interaction:
  E = 2.20 eV, degeneracy 9, S = 1, L = 1
  E = 3.40 eV, degeneracy 5, S = 0, L = 2
  E = 5.20 eV, degeneracy 1, S = 0, L = 0
gap lowest to middle level: 1.20 eV
gap lowest to highest level: 3.00 eV
trace of H: 42.00 eV
mean energy of the 15 states: 2.80 eV
exact eigenvalues of K in H = U + J K, with degeneracies:
  -3: 9
  -1: 5
  +2: 1
density-density terms only:
  E = 2.20 eV, degeneracy 6
  E = 2.80 eV, degeneracy 6
  E = 4.00 eV, degeneracy 3
U' raised by 0.10 eV to 2.90 eV:
  E = 2.30 eV, degeneracy 9
  E = 3.40 eV, degeneracy 2
  E = 3.50 eV, degeneracy 3
  E = 5.20 eV, degeneracy 1
overlap of rotated pair state with singlet: 1.000000
largest element of [H, L], U' = U - 2J: 0.0e+00 eV
largest element of [H, L], U' raised: 0.100 eV
largest element of [H, S+], full: 0.0e+00 eV
largest element of [H, S+], density-density: 0.600 eV
all tests passed
```
